# Activation Energy of CHSH Auger Recombination in Parabolic Bands: a numerical check

```python
"""
CHSH Auger recombination: electron + heavy hole recombine, a second heavy
hole is lifted into the split-off band. Result under test, for Eg > Delta:
    Ea = ms (Eg - Delta) / (2 mh + mc - ms)
Ea    : least total kinetic energy of the three initial carriers
Eg    : band gap; Delta : spin-orbit splitting (eV)
mc, mh, ms : conduction, heavy-hole, split-off masses (units of m0)
Wavevectors label electron states: K = k1 + k2 - kc (split-off state K).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import expit

KB = const.k / const.e                                        # eV/K
H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18        # eV nm^2


def activation(Eg, Delta, mc, mh, ms):
    return ms * (Eg - Delta) / (2 * mh + mc - ms)


# rough typical values, InGaAsP laser layer near 1.55 um
Eg, Delta = 0.80, 0.34
mc, mh, ms = 0.045, 0.46, 0.12
T1, T2 = 300.0, 350.0
density = 2e18                                                # cm^-3
gap_slope = -0.35e-3                                          # eV/K, rough
mh_low, mh_high = 0.35, 0.60                                  # rough spread
M = 2 * mh + mc
G = Eg - Delta
Ea = activation(Eg, Delta, mc, mh, ms)
kT1, kT2 = KB * T1, KB * T2

# ---- 1. threshold by constrained minimisation over nine components ----
rng = np.random.default_rng(4)


def numerical_threshold(gap_excess):
    """Least kinetic energy (eV); wavevectors scaled so E = k^2/(2m)."""
    scale = abs(gap_excess)
    sign = np.sign(gap_excess)

    def kinetic(x):
        kc, k1, k2 = x.reshape(3, 3)
        return kc @ kc / (2 * mc) + (k1 @ k1 + k2 @ k2) / (2 * mh)

    def mismatch(x):
        kc, k1, k2 = x.reshape(3, 3)
        K = k1 + k2 - kc
        return K @ K / (2 * ms) - kinetic(x) - sign

    best = None
    for _ in range(12):
        res = minimize(kinetic, rng.normal(size=9) * 0.3, method="SLSQP",
                       constraints={"type": "eq", "fun": mismatch},
                       options={"ftol": 1e-13, "maxiter": 500})
        if abs(mismatch(res.x)) < 1e-7 and (best is None or res.fun < best.fun):
            best = res
    assert best is not None
    return best.fun * scale, best.x.reshape(3, 3)


Ea_numeric, k_opt = numerical_threshold(G)
assert abs(Ea_numeric / Ea - 1) < 1e-5
velocity = [-k_opt[0] / mc, k_opt[1] / mh, k_opt[2] / mh]
speed = np.linalg.norm(velocity[1])
assert np.linalg.norm(velocity[0] - velocity[1]) < 5e-3 * speed
assert np.linalg.norm(velocity[2] - velocity[1]) < 5e-3 * speed
for gap in (0.60, 0.35, 0.3401):
    found = numerical_threshold(gap - Delta)[0]
    assert abs(found / activation(gap, Delta, mc, mh, ms) - 1) < 1e-5
below_gap = 0.30
Ea_below = numerical_threshold(below_gap - Delta)[0]
assert abs(Ea_below / (Delta - below_gap) - 1) < 1e-5

# ---- 2. energy-matching probability of thermal carriers ----
v = np.array([-np.sqrt(mc), np.sqrt(mh), np.sqrt(mh)])


def mismatch_form(split_mass):
    """Eigenvalues of (kinetic energy - split-off energy)/kT, per axis."""
    return np.linalg.eigvalsh(0.5 * (np.eye(3) - np.outer(v, v) / split_mass))


assert mismatch_form(ms).min() < 0            # matching possible
assert mismatch_form(1.05 * M).min() > 0      # too heavy: never possible


def density_by_characteristic_function(g):
    t = np.arange(0, 2000, 0.01)
    phi = np.ones_like(t, dtype=complex)
    for b in mismatch_form(ms):
        phi = phi * (1 - 2j * b * t) ** (-1.5)
    f = (phi * np.exp(1j * g * t)).real
    return 0.01 * (f.sum() - 0.5 * f[0] - 0.5 * f[-1]) / np.pi


def density_by_formula(g):
    r = M / ms - 1
    integral = quad(lambda e: e**2 * np.sqrt(g + e) * np.exp(-e * (1 + 1 / r)),
                    0, 80, epsabs=0, epsrel=1e-10, limit=200)[0]
    return np.exp(-g / r) * integral / (np.sqrt(np.pi) * r**1.5)


for g in (0.0, 2.0, G / kT1, 30.0):
    assert abs(density_by_characteristic_function(g)
               / density_by_formula(g) - 1) < 1e-5


def coefficient(kT, gap_excess=G):
    """Auger coefficient up to a constant, constant matrix element."""
    return density_by_formula(gap_excess / kT) / kT


def arrhenius_slope(kT):
    h = 1e-4
    up, down = coefficient(kT / (1 + h)), coefficient(kT / (1 - h))
    return -(np.log(up) - np.log(down)) / (2 * h / kT)


slope = arrhenius_slope(kT1)
cold = 2e-3 * G                               # kT far below G
assert abs(arrhenius_slope(cold) - (Ea - 1.5 * cold)) < 0.02 * cold

# ---- 3. eight-band k.p model: orbitals S, X, Y, Z times spin ----
sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
L = np.zeros((3, 4, 4), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b + 1, c + 1] = -1j
    L[a, c + 1, b + 1] = 1j
L_dot_sigma = sum(np.kron(L[i], sigma[i]) for i in range(3))


def make_bands(gap):
    """Isotropic model whose band-edge masses are mc, mh, ms."""
    Ep = 3 * (1 / mc - 1) / (2 / gap + 1 / (gap + Delta))
    gamma1 = 1 / ms - Ep / (3 * (gap + Delta))
    gamma2 = (gamma1 - 1 / mh) / 2

    def hamiltonian(k):
        k = np.asarray(k, float)
        k2 = k @ k
        orb = np.zeros((4, 4), complex)
        orb[0, 0] = gap + H2M * k2
        orb[0, 1:] = 1j * np.sqrt(Ep * H2M) * k
        orb[1:, 0] = orb[0, 1:].conj()
        orb[1:, 1:] = (-(Delta / 3 + H2M * k2 / mh) * np.eye(3)
                       - 6 * gamma2 * H2M * np.outer(k, k))
        return np.kron(orb, np.eye(2)) + Delta / 3 * L_dot_sigma

    return hamiltonian, Ep


ham, Ep = make_bands(Eg)
k_small = 0.005
edge = np.linalg.eigvalsh(ham([0, 0, k_small]))
unit = H2M * k_small**2
assert abs((edge[7] - Eg) / unit * mc - 1) < 2e-3
assert abs(-edge[4] / unit * mh - 1) < 2e-3
assert abs(-(edge[0] + Delta) / unit * ms - 1) < 2e-3

K_th = np.sqrt(ms * (Eg + Ea - Delta) / H2M)  # nm^-1
assert abs(K_th**2 * H2M / M / Ea - 1) < 1e-12


def threshold_for_bands(E_cond, E_split, gap, K_guess):
    """E_cond: kinetic energy; E_split: hole energy from valence edge."""
    def least_kinetic(K):
        res = minimize_scalar(
            lambda kc: E_cond(kc) + H2M * (K - kc)**2 / (2 * mh),
            bounds=(0, K), method="bounded", options={"xatol": 1e-6 * K})
        return res.fun

    def excess(K):
        return E_split(K) - gap - least_kinetic(K)

    scan = [excess(K) > 0 for K in np.linspace(0.1, 1.5, 15) * K_guess]
    assert sum(a != b for a, b in zip(scan, scan[1:])) == 1
    root = brentq(excess, 0.1 * K_guess, 1.5 * K_guess, xtol=1e-12)
    return E_split(root) - gap, root


def kp_threshold(gap):
    h, _ = make_bands(gap)
    Ea_par = activation(gap, Delta, mc, mh, ms)
    guess = np.sqrt(ms * (gap + Ea_par - Delta) / H2M)
    return threshold_for_bands(
        lambda k: np.linalg.eigvalsh(h([0, 0, k]))[7] - gap,
        lambda k: -np.linalg.eigvalsh(h([0, 0, k]))[0], gap, guess)


Ea_check, _ = threshold_for_bands(lambda k: H2M * k**2 / mc,
                                  lambda k: Delta + H2M * k**2 / ms, Eg, K_th)
assert abs(Ea_check / Ea - 1) < 1e-6
Ea_kp, K_kp = kp_threshold(Eg)
near = 0.001                                  # eV above Delta
ratio_near = (kp_threshold(Delta + near)[0]
              / activation(Delta + near, Delta, mc, mh, ms))
assert abs(ratio_near - 1) < 0.03             # parabolic law regained


def overlap(k_a, bands_a, k_b, bands_b):
    """Squared overlap summed over final and averaged over initial spin."""
    Ua = np.linalg.eigh(ham(k_a))[1][:, bands_a]
    Ub = np.linalg.eigh(ham(k_b))[1][:, bands_b]
    return np.sum(abs(Ua.conj().T @ Ub)**2) / 2


kc_th, kh_th = K_th * mc / M, K_th * mh / M


def tilted_overlaps(angle):
    hole = kh_th * np.array([np.sin(angle), 0, np.cos(angle)])
    return np.array([overlap([0, 0, -kc_th], [6, 7], hole, [4, 5]),
                     overlap([0, 0, K_th], [0, 1], hole, [4, 5])])


assert np.all(tilted_overlaps(0.0) < 1e-12)
assert np.all(abs(tilted_overlaps(0.04) / tilted_overlaps(0.02) - 4) < 0.05)
overlap_30 = tilted_overlaps(np.pi / 6)

# ---- 4. degeneracy at the stated carrier density ----


def fermi_level(mass, kT):
    """Returns Fermi level above band edge / kT and band density (cm^-3)."""
    N = 2 * (mass * const.m_e * kT * const.e
             / (2 * np.pi * const.hbar**2))**1.5 * 1e-6

    def filling(eta):
        return 2 / np.sqrt(np.pi) * quad(
            lambda x: np.sqrt(x) * expit(eta - x), 0, 80, limit=300)[0]

    return brentq(lambda eta: filling(eta) - density / N, -15, 30), N


eta_e, Nc = fermi_level(mc, kT1)
eta_h, Nv = fermi_level(mh, kT1)
Ee_th, Eh_th = Ea * mc / M, Ea * mh / M
true_e = expit(eta_e - Ee_th / kT1)
true_h = expit(eta_h - Eh_th / kT1)
boltz_e = density / Nc * np.exp(-Ee_th / kT1)
boltz_h = density / Nv * np.exp(-Eh_th / kT1)
occupation_ratio = true_e * true_h**2 / (boltz_e * boltz_h**2)

# ---- 5. other neglected effects and temperature of use ----
Ea_mh_low = activation(Eg, Delta, mc, mh_low, ms)
Ea_mh_high = activation(Eg, Delta, mc, mh_high, ms)
Eg_hot = Eg + gap_slope * (T2 - T1)
Ea_hot = activation(Eg_hot, Delta, mc, mh, ms)
ratio_exp = np.exp(Ea / kT1 - Ea / kT2)
ratio_full = coefficient(kT2) / coefficient(kT1)

print(f"Eg = {Eg:.2f} eV, Delta = {Delta:.2f} eV")
print(f"mc, mh, ms = {mc}, {mh}, {ms} m0")
print(f"Eg - Delta = {G:.3f} eV")
print(f"M = 2mh+mc = {M:.3f} m0, M - ms = {M - ms:.3f} m0")
print(f"Ea/(Eg-Delta) = {Ea / G:.4f}")
print(f"Ea formula = {Ea * 1e3:.2f} meV = {Ea * const.e:.3e} J")
print(f"Ea by minimisation = {Ea_numeric * 1e3:.2f} meV")
print(f"kT at {T1:.0f} K = {kT1 * 1e3:.2f} meV, Ea/kT = {Ea / kT1:.3f}")
print(f"exp(-Ea/kT) at {T1:.0f} K = {np.exp(-Ea / kT1):.4f}")
print(f"threshold K = {K_th:.3f} nm^-1")
print(f"threshold |kc| = {kc_th:.4f}, k1 = k2 = {kh_th:.4f} nm^-1")
print(f"electron share = {Ee_th * 1e3:.2f} meV")
print(f"each heavy-hole share = {Eh_th * 1e3:.2f} meV")
print(f"split-off kinetic energy = {G + Ea:.4f} eV")
print("Ea against gap, Delta and masses fixed:")
for gap in (0.80, 0.60, 0.40, 0.35, 0.341):
    print(f"  Eg = {gap:.3f} eV: Ea = "
          f"{activation(gap, Delta, mc, mh, ms) * 1e3:.3f} meV")
print(f"  Eg = {below_gap:.3f} eV (below Delta), minimised: "
      f"{Ea_below * 1e3:.2f} meV")
print("Temperature dependence, gap fixed:")
print(f"  exp factor ratio {T2:.0f} K/{T1:.0f} K = {ratio_exp:.3f}")
print(f"  C ratio, constant matrix element = {ratio_full:.3f}")
print(f"  C ratio with extra T^2 = {ratio_full * (T2 / T1)**2:.3f}")
print(f"  Arrhenius slope at {T1:.0f} K, const. element = {slope*1e3:.2f} meV")
print(f"  Ea - 1.5 kT = {(Ea - 1.5 * kT1) * 1e3:.2f} meV")
print(f"  C(Eg=Delta)/C(example), const. element = "
      f"{coefficient(kT1, 0.0) / coefficient(kT1):.3f}")
print("Overlaps squared, hole tilted 30 deg (zero when collinear):")
print(f"  conduction-heavy = {overlap_30[0]:.2e}")
print(f"  split-off-heavy = {overlap_30[1]:.3f}")
print("Neglected effects:")
print(f"  k.p coupling energy Ep = {Ep:.2f} eV")
print(f"  non-parabolic Ea = {Ea_kp * 1e3:.2f} meV, K = {K_kp:.3f} nm^-1")
print(f"  exp(-Ea/kT) non-parabolic = {np.exp(-Ea_kp / kT1):.4f}")
print(f"  non-par./parabolic Ea at Eg-Delta = {near * 1e3:.0f} meV: "
      f"{ratio_near:.4f}")
print(f"  carrier density n = p = {density:.1e} cm^-3")
print(f"  Nc = {Nc:.2e}, Nv = {Nv:.2e} cm^-3")
print(f"  Fermi level above conduction edge = {eta_e * kT1 * 1e3:.1f} meV")
print(f"  hole Fermi level into heavy band = {eta_h * kT1 * 1e3:.1f} meV")
print(f"  electron occupation: true {true_e:.3f}, Boltzmann {boltz_e:.3f}")
print(f"  hole occupation: true {true_h:.4f}, Boltzmann {boltz_h:.4f}")
print(f"  threshold weight true/Boltzmann = {occupation_ratio:.4f}")
print(f"  Ea for mh = {mh_low:.2f} m0: {Ea_mh_low * 1e3:.2f} meV")
print(f"  Ea for mh = {mh_high:.2f} m0: {Ea_mh_high * 1e3:.2f} meV")
print(f"  gap slope = {gap_slope * 1e3:.2f} meV/K, "
      f"Eg({T2:.0f} K) = {Eg_hot:.4f} eV")
print(f"  Ea at {T2:.0f} K with that gap = {Ea_hot * 1e3:.2f} meV")
print("verified")
```

Output:

```
Eg = 0.80 eV, Delta = 0.34 eV
mc, mh, ms = 0.045, 0.46, 0.12 m0
Eg - Delta = 0.460 eV
M = 2mh+mc = 0.965 m0, M - ms = 0.845 m0
Ea/(Eg-Delta) = 0.1420
Ea formula = 65.33 meV = 1.047e-20 J
Ea by minimisation = 65.33 meV
kT at 300 K = 25.85 meV, Ea/kT = 2.527
exp(-Ea/kT) at 300 K = 0.0799
threshold K = 1.286 nm^-1
threshold |kc| = 0.0600, k1 = k2 = 0.6132 nm^-1
electron share = 3.05 meV
each heavy-hole share = 31.14 meV
split-off kinetic energy = 0.5253 eV
Ea against gap, Delta and masses fixed:
  Eg = 0.800 eV: Ea = 65.325 meV
  Eg = 0.600 eV: Ea = 36.923 meV
  Eg = 0.400 eV: Ea = 8.521 meV
  Eg = 0.350 eV: Ea = 1.420 meV
  Eg = 0.341 eV: Ea = 0.142 meV
  Eg = 0.300 eV (below Delta), minimised: 40.00 meV
Temperature dependence, gap fixed:
  exp factor ratio 350 K/300 K = 1.435
  C ratio, constant matrix element = 1.150
  C ratio with extra T^2 = 1.566
  Arrhenius slope at 300 K, const. element = 28.18 meV
  Ea - 1.5 kT = 26.55 meV
  C(Eg=Delta)/C(example), const. element = 4.309
Overlaps squared, hole tilted 30 deg (zero when collinear):
  conduction-heavy = 4.99e-04
  split-off-heavy = 0.062
Neglected effects:
  k.p coupling energy Ep = 18.85 eV
  non-parabolic Ea = 46.43 meV, K = 1.085 nm^-1
  exp(-Ea/kT) non-parabolic = 0.1660
  non-par./parabolic Ea at Eg-Delta = 1 meV: 0.9969
  carrier density n = p = 2.0e+18 cm^-3
  Nc = 2.40e+17, Nv = 7.83e+18 cm^-3
  Fermi level above conduction edge = 124.0 meV
  hole Fermi level into heavy band = -33.0 meV
  electron occupation: true 0.991, Boltzmann 7.421
  hole occupation: true 0.0773, Boltzmann 0.0766
  threshold weight true/Boltzmann = 0.1361
  Ea for mh = 0.35 m0: 88.32 meV
  Ea for mh = 0.60 m0: 49.07 meV
  gap slope = -0.35 meV/K, Eg(350 K) = 0.7825 eV
  Ea at 350 K with that gap = 62.84 meV
verified
```
